GROOVE PINNING: WHAT SHIFTS THE STAGNANT GRAIN SIZE?

Setting
Model wiring-metal film, free-standing, thickness h = 500 nm, annealed in vacuum, both faces bare.
Assumed energies: surface γ_s = 1.2 J/m², grain boundary γ_b = 0.4 J/m². Both isotropic.
A circular island grain of radius R sits in a larger grain. Its boundary crosses the film and shrinks the island if it can move.

Question
Each change below is made alone. Does the largest island that can still shrink become larger or smaller, and by what factor?
(a) The film is thinned to 250 nm.
(b) The surface-diffusion coefficient B rises by a factor 10.
(c) An adsorbate multiplies γ_s by 0.8.
(d) One face gets a rigid flat cap that prevents a groove.
(e) The outer grain has a surface energy lower than the island's by Δγ = 0.01 J/m² on both faces.

THE RESULT TO USE

1. Travelling groove
Axis x points along the boundary's travel, with the groove root at x = 0; y is the outward surface height. At small slopes, surface diffusion gives
 ∂y/∂t = −B ∂⁴y/∂x⁴.
Steady travel at speed v > 0, with a flat surface y = 0 far away on both sides:
 y''' = k³ y, k = (v/B)^(1/3).
Height, chemical potential (∝ y'') and flux (∝ y''') are continuous at the root. With root depth d:
 behind (x < 0): y = −d exp(kx)
 ahead (x > 0): y = −d exp(−kx/2) [cos(√3 kx/2) − √3 sin(√3 kx/2)].
Root slopes: −kd behind, +2kd ahead. The leading flank is twice as steep.

2. Tilt
Vertical force balance at the root: γ_s (2kd + kd) = γ_b. Hence kd = γ_b/(3γ_s).
The steeper leading flank pulls forward less than the trailing flank pulls back. The boundary must supply the difference, so inside the film it leans forward by an angle φ from the film normal:
 γ_b φ = γ_s [(2kd)² − (kd)²]/2
 φ = γ_b/(6γ_s).
Speed and B have cancelled. Here φ = 3.18°.

3. Stall
The boundary leans forward by φ at both faces, so it is bowed through the thickness with curvature 2φ/h. This opposes the in-plane curvature 1/R. Let A be boundary mobility times γ_b:
 v = A (1/R − 2φ/h) = A (1/R − 1/R_c)
 R_c = h/(2φ) = 3hγ_s/γ_b.
For R > R_c this contradicts v > 0. Outward travel fails too: it reverses the tilt, and both curvatures then drive the boundary inward. No steady motion remains, and the island is stuck.
Reference film: R_c = 4500 nm, a stagnant island diameter 2R_c = 9000 nm.

Range: small slopes, steady travel, boundary bow small against R, groove shallow (d ≪ h) and short (1/k ≪ R). Since d/h = 1/(kR_c), the last two conditions coincide for R comparable with R_c. As v → 0, k → 0 and they fail. R_c is therefore the radius at which the steady law extrapolates to zero speed.

FIRST BY REASONING

(a) Smaller. The tilt depends on energies alone. The same two tilts over half the thickness double the opposing curvature. Expect R_c to halve.

(b) No change. Faster surface diffusion makes the groove longer and deeper in equal proportion. Slopes stay, so the tilt stays.

(c) Smaller. A lower γ_s needs steeper flanks to balance the same γ_b, so the tilt grows as 1/γ_s. Expect R_c to fall in proportion to γ_s.

(d) Larger. Let the capped interface have equal energy on both grains and let the boundary slide freely along it. The boundary then meets the cap at right angles. Reflection in the cap gives a film of thickness 2h with two grooved faces. Expect R_c to double.

(e) Larger. Advance of the outer grain replaces costly surface by cheaper surface. The surfaces now pull each root forward, against the groove drag. Less tilt is needed, and at some Δγ none at all.

THEN BY CALCULATION

(a) R_c = 3hγ_s/γ_b with h = 250 nm:
 R_c = 2250 nm, factor 0.500.
An island with a radius between 2250 and 4500 nm shrinks in the reference film and is stuck in the thinned one.

(b) B is absent from R_c: it stays at 4500 nm, factor 1.
What B does change is the groove. Take R = R_c/2, so v = A/R_c. Assume A = 10⁴ nm²/s and an initial B = 10⁷ nm⁴/s. Then v = 2.22 nm/s before and after, and
 d = γ_b/(3γ_s k) = [γ_b/(3γ_s)] (B/v)^(1/3)
rises from 18.3 to 39.5 nm, a factor 2.15. The deeper groove exerts no greater drag. The ratio d/h is 0.0790 after the change.

(c) γ_s becomes 0.960 J/m²:
 φ rises to 3.98°
 R_c = 3600 nm, factor 0.800.
If the adsorbate also alters B, answer (b) shows that R_c does not respond to that part.

(d) One tilt instead of two: the opposing curvature is φ/h.
 R_c = h/φ = 6hγ_s/γ_b = 9000 nm, factor 2.

(e) Horizontal balance with surface energy γ_s behind the root and γ_s + Δγ ahead:
 γ_b φ = γ_s [(2kd)² − (kd)²]/2 − Δγ
 φ = γ_b/(6γ_s) − Δγ/γ_b.
Premise: Δγ/γ_s is of second order in the slopes, so it leaves the root slopes unchanged at leading order. Insert φ in R_c = h/(2φ):
 R_c(Δγ) = R_c(0)/(1 − Δγ/Δγ*), Δγ* = γ_b²/(6γ_s).
Here Δγ* = 0.0222 J/m², and
 R_c = 8180 nm, factor 1.82.
The response is nonlinear: R_c grows without bound as Δγ → Δγ*. Beyond Δγ*, φ is negative, the faces lead, and even a boundary with 1/R = 0 advances. Groove stagnation is then gone for the favoured grain.

SUMMARY (R_c in nm; reference 4500)
(a) thinner film: down, 2250
(b) faster surface diffusion: unchanged, 4500
(c) lower surface energy: down, 3600
(d) one face capped: up, 9000
(e) outer grain favoured: up, 8180

Rule for small changes under two equal grooved faces and Δγ = 0:
 δR_c/R_c = δh/h + δγ_s/γ_s − δγ_b/γ_b.
Thickness and energy ratio set the stall radius; B sets the size of the groove at a given speed.